# How long must a Johnson-noise thermometer average for 0.1 percent uncertainty?: test program

```python
# Result under test: Johnson-noise thermometry with a rectangular band B and
# averaging time tau has relative standard uncertainty 1/sqrt(B*tau), so
# B = 1 MHz and an uncertainty of 0.001 require tau = 1 s.
# Symbols: T temperature, R resistance, S one-sided voltage noise density,
# rho normalized voltage correlation, r amplifier/resistor noise power ratio.
# Conditions: Gaussian noise, negligible amplifier noise, known R, band and
# gain, B*tau >> 1.
import numpy as np
from scipy import fft
from scipy.constants import k as kB, h
from scipy.integrate import quad
from scipy.linalg import toeplitz, eigvalsh

# Round model parameters, SI units
T = 350.0
length, width, thickness = 50e-6, 0.5e-6, 0.1e-6
resistivity = 1.0e-6
f_low, f_high = 0.1e6, 1.1e6
target = 1e-3
C_shunt = 5e-12
amp_voltage_noise = 1e-9       # V/sqrt(Hz)
amp_current_noise = 1e-14      # A/sqrt(Hz)
temp_coefficient = 1e-4        # relative resistance change per K
T_calibration = 300.0
heat_capacity_volume = 3e6     # J/(m^3 K)
oxide_thickness, oxide_conductivity = 1e-6, 1.4
read_current = 10e-6

R = resistivity * length / (width * thickness)
B = f_high - f_low
S = 4 * kB * T * R
V_rms = np.sqrt(S * B)
tau = 1 / (B * target**2)

# Equipartition: integrate the filtered resistor noise over all frequencies
corner = 1 / (2 * np.pi * R * C_shunt)
integral = quad(lambda x: 1 / (1 + x*x), 0, np.inf)[0]
capacitor_variance = S * corner * integral
assert abs(capacitor_variance / (kB * T / C_shunt) - 1) < 1e-9

# Fourth moment of two correlated unit Gaussians by quadrature
nodes, weights = np.polynomial.hermite_e.hermegauss(8)
weights = weights / np.sqrt(2 * np.pi)
X, Z = np.meshgrid(nodes, nodes)
W = np.outer(weights, weights)
for c in (0.0, 0.3, -0.8):
    Y = c * X + np.sqrt(1 - c*c) * Z
    assert abs(np.sum(W * X**2 * Y**2) - (1 + 2*c*c)) < 1e-10


def rho(t):
    """Correlation of noise in the rectangular band."""
    return np.sinc(B * t) * np.cos(np.pi * (f_low + f_high) * t)


for t in (0.2e-6, 1.3e-6):
    direct = quad(lambda f: np.cos(2*np.pi*f*t*1e6), 0.1, 1.1)[0]
    assert abs(direct - rho(t)) < 1e-9

# Variance of the full one-second average: explicit sum over time lags
fs = 5e6
N = int(round(tau * fs))
lag = np.arange(1, N)
lag_sum = np.sum((1 - lag / N) * rho(lag / fs)**2)
variance_sum = 2 / N * (1 + 2 * lag_sum)
sigma_sum = np.sqrt(variance_sum)
assert abs(sigma_sum * np.sqrt(B * tau) - 1) < 1e-4
del lag

# Single-pole low-pass filter with corner B: time integral against pi*B
# Time is in microseconds; the correlation is negligible beyond 10 us.
fc_us, tau_us = B * 1e-6, tau * 1e6
pole_integral = quad(lambda t: (1 - t / tau_us)
                     * np.exp(-4*np.pi*fc_us*t), 0, 10)[0]
variance_pole = 4 / tau_us * pole_integral
B_pole = 1 / (variance_pole * tau)
assert abs(B_pole / (np.pi * B) - 1) < 1e-5
tau_pole = 1 / (B_pole * target**2)

# Independent Gaussian numbers in a short record: covariance eigenvalues
tau_short = 50e-6
n_short = int(round(fs * tau_short))
eigenvalues = eigvalsh(toeplitz(rho(np.arange(n_short) / fs)))
mode_count = int(np.sum(eigenvalues > 0.5 * fs / (2 * B)))
assert abs(mode_count - 2 * B * tau_short) <= 3


# Fisher information of one Gaussian number whose variance is temperature
def log_density(x, temp):
    return -x*x / (2*temp) - 0.5*np.log(2*np.pi*temp)


def fisher_integrand(x, temp=2.0, step=1e-4):
    score = (log_density(x, temp + step)
             - log_density(x, temp - step)) / (2*step)
    return np.exp(log_density(x, temp)) * score**2


fisher = quad(fisher_integrand, -20, 20, points=[0])[0]
assert abs(fisher * 2 * 2.0**2 - 1) < 1e-6
cramer_rao = 1 / np.sqrt(2 * B * tau * fisher * 2.0**2)
assert abs(cramer_rao / sigma_sum - 1) < 1e-4

# Synthetic voltage records, two seconds long, with the physical density S
rng = np.random.default_rng(20)
n_record = 2 * N


def band_noise():
    white = rng.standard_normal(n_record) * np.sqrt(S * fs / 2)
    spectrum = fft.rfft(white)
    f = fft.rfftfreq(n_record, 1 / fs)
    spectrum[(f < f_low) | (f >= f_high)] = 0
    return fft.irfft(spectrum, n_record)


voltage = band_noise()
other = band_noise()
T_readings = np.mean(voltage.reshape(2, N)**2, axis=1) / (4*kB*R*B)
assert np.all(np.abs(T_readings / T - 1) < 5 * target)


def short_averages(v, duration):
    m = int(round(duration * fs))
    return np.mean(v.reshape(-1, m)**2, axis=1) / (S * B)


# Tolerances are several times the sampling error of a standard deviation
t_a, t_b = 0.5e-3, 2e-3
power_a = short_averages(voltage, t_a)
scatter_a = np.std(power_a)
scatter_b = np.std(short_averages(voltage, t_b))
assert abs(scatter_a * np.sqrt(B * t_a) - 1) < 0.06
assert abs(scatter_b * np.sqrt(B * t_b) - 1) < 0.12
r_test = 0.5
noisy = short_averages(voltage + np.sqrt(r_test)*other, t_a) - r_test
scatter_amp = np.std(noisy)
assert abs(np.mean(noisy) - 1) < 0.01
assert abs(scatter_amp * np.sqrt(B*t_a) / (1 + r_test) - 1) < 0.06
scatter_ratio = np.std(power_a / short_averages(other, t_a))
assert abs(scatter_ratio * np.sqrt(B*t_a/2) - 1) < 0.06

# Sizes of neglected effects
# Heat is taken to flow straight down through the oxide. The film is narrower
# than the oxide is thick, so sideways spreading lowers the thermal resistance
# and the heating by more than half. The thermal time also leaves out the heat
# capacity of the oxide and is only a rough guide.
r = (amp_voltage_noise**2 + (amp_current_noise*R)**2) / S
tau_amp = tau * (1 + r)**2
shunt_loss = 1 - quad(lambda f: 1/(1 + (f*1e6/corner)**2), 0.1, 1.1)[0]
shunt_estimate = (f_high**3 - f_low**3) / (3 * B * corner**2)
assert abs(shunt_loss / shunt_estimate - 1) < 0.01
resistance_shift = temp_coefficient * (T - T_calibration)
x_quantum = h * f_high / (kB * T)
quantum_loss = 1 - x_quantum / np.expm1(x_quantum)
assert abs(quantum_loss / (x_quantum / 2) - 1) < 1e-4
heat_capacity = heat_capacity_volume * length * width * thickness
thermal_fluctuation = np.sqrt(kB / heat_capacity)
R_thermal = oxide_thickness / (oxide_conductivity * length * width)
self_heating = read_current**2 * R * R_thermal
thermal_time = R_thermal * heat_capacity


def show(label, value, unit="", digits=5):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Temperature", T, "K")
show("Film length", length*1e6, "um")
show("Film width", width*1e6, "um")
show("Film thickness", thickness*1e6, "um")
show("Film resistivity", resistivity*1e8, "uOhm cm")
show("Resistance", R, "Ohm")
show("Lower band edge", f_low/1e6, "MHz")
show("Upper band edge", f_high/1e6, "MHz")
show("Bandwidth", B/1e6, "MHz")
show("Noise voltage density", np.sqrt(S)*1e9, "nV/sqrt(Hz)")
show("RMS noise voltage in band", V_rms*1e6, "uV")
show("Target relative uncertainty", target*100, "percent")
show("Averaging time, one sigma", tau, "s")
show("Averaging time, two sigma", 4*tau, "s")
show("Uncertainty from lag sum", sigma_sum*100, "percent", 7)
show("Temperature uncertainty", target*T, "K")
show("Averaging time for 1 K", 1/(B*(1/T)**2), "s")
show("Simulated reading, first second", T_readings[0], "K", 6)
show("Simulated reading, next second", T_readings[1], "K", 6)
show("Single-pole statistical bandwidth", B_pole/1e6, "MHz")
show("Single-pole averaging time", tau_pole, "s")
show("Short record for mode count", tau_short*1e6, "us")
show("Independent numbers counted", mode_count)
show("Independent numbers, 2 B tau", 2*B*tau_short)
show("Simulated scatter at 0.5 ms", scatter_a*100, "percent", 4)
show("Formula scatter at 0.5 ms", 100/np.sqrt(B*t_a), "percent", 4)
show("Simulated scatter at 2 ms", scatter_b*100, "percent", 4)
show("Formula scatter at 2 ms", 100/np.sqrt(B*t_b), "percent", 4)
show("Test amplifier power ratio", r_test)
show("Simulated scatter with amplifier", scatter_amp*100, "percent", 4)
show("Formula scatter with amplifier",
     100*(1+r_test)/np.sqrt(B*t_a), "percent", 4)
show("Simulated scatter with reference", scatter_ratio*100, "percent", 4)
show("Formula scatter with reference",
     100*np.sqrt(2/(B*t_a)), "percent", 4)
show("Total time with reference", 4*tau, "s")
show("Amplifier voltage noise", amp_voltage_noise*1e9, "nV/sqrt(Hz)")
show("Amplifier current noise", amp_current_noise*1e15, "fA/sqrt(Hz)")
show("Amplifier power ratio", r*100, "percent", 4)
show("Unsubtracted amplifier bias", r*T, "K", 4)
show("Averaging time with amplifier", tau_amp, "s", 4)
show("Shunt capacitance", C_shunt*1e12, "pF")
show("Shunt corner frequency", corner/1e6, "MHz", 4)
show("Shunt bias magnitude (reads low)", shunt_loss*T, "K", 3)
show("Resistance coefficient", temp_coefficient*100, "percent/K")
show("Resistance calibration temperature", T_calibration, "K")
show("Uncorrected resistance shift", resistance_shift*100, "percent")
show("Resistance-shift bias", resistance_shift*T, "K", 4)
show("Resistance read current", read_current*1e6, "uA")
show("Oxide thickness", oxide_thickness*1e6, "um")
show("Oxide thermal conductivity", oxide_conductivity, "W/(m K)")
show("Film-to-substrate resistance, vertical flow only", R_thermal, "K/W", 3)
show("Read-current heating, vertical flow only", self_heating*1e3, "mK", 3)
show("Film heat capacity per volume", heat_capacity_volume/1e6,
     "J/(cm3 K)")
show("Film heat capacity", heat_capacity*1e12, "pJ/K", 3)
show("Film thermal time, oxide heat capacity neglected", thermal_time*1e6, "us", 3)
show("RMS thermodynamic fluctuation", thermal_fluctuation*T*1e3, "mK", 3)
show("Largest quantum reduction", quantum_loss*100, "percent", 3)
print("success")
```

Printed output:

```
Temperature: 350 K
Film length: 50 um
Film width: 0.5 um
Film thickness: 0.1 um
Film resistivity: 100 uOhm cm
Resistance: 1000 Ohm
Lower band edge: 0.1 MHz
Upper band edge: 1.1 MHz
Bandwidth: 1 MHz
Noise voltage density: 4.3965 nV/sqrt(Hz)
RMS noise voltage in band: 4.3965 uV
Target relative uncertainty: 0.1 percent
Averaging time, one sigma: 1 s
Averaging time, two sigma: 4 s
Uncertainty from lag sum: 0.09999992 percent
Temperature uncertainty: 0.35 K
Averaging time for 1 K: 0.1225 s
Simulated reading, first second: 349.752 K
Simulated reading, next second: 349.943 K
Single-pole statistical bandwidth: 3.1416 MHz
Single-pole averaging time: 0.31831 s
Short record for mode count: 50 us
Independent numbers counted: 100
Independent numbers, 2 B tau: 100
Simulated scatter at 0.5 ms: 4.51 percent
Formula scatter at 0.5 ms: 4.472 percent
Simulated scatter at 2 ms: 2.313 percent
Formula scatter at 2 ms: 2.236 percent
Test amplifier power ratio: 0.5
Simulated scatter with amplifier: 6.74 percent
Formula scatter with amplifier: 6.708 percent
Simulated scatter with reference: 6.239 percent
Formula scatter with reference: 6.325 percent
Total time with reference: 4 s
Amplifier voltage noise: 1 nV/sqrt(Hz)
Amplifier current noise: 10 fA/sqrt(Hz)
Amplifier power ratio: 5.174 percent
Unsubtracted amplifier bias: 18.11 K
Averaging time with amplifier: 1.106 s
Shunt capacitance: 5 pF
Shunt corner frequency: 31.83 MHz
Shunt bias magnitude (reads low): 0.153 K
Resistance coefficient: 0.01 percent/K
Resistance calibration temperature: 300 K
Uncorrected resistance shift: 0.5 percent
Resistance-shift bias: 1.75 K
Resistance read current: 10 uA
Oxide thickness: 1 um
Oxide thermal conductivity: 1.4 W/(m K)
Film-to-substrate resistance, vertical flow only: 2.86e+04 K/W
Read-current heating, vertical flow only: 2.86 mK
Film heat capacity per volume: 3 J/(cm3 K)
Film heat capacity: 7.5 pJ/K
Film thermal time, oxide heat capacity neglected: 0.214 us
RMS thermodynamic fluctuation: 0.475 mK
Largest quantum reduction: 7.54e-06 percent
success
```
